# Explicit surface potential in deep MOS accumulation with the Lambert W function: a numerical check

```python
"""
Surface potential of a MOS structure in deep accumulation (p-type substrate).

Result under test: if only the majority-carrier exponential is kept,
    y = x + g*exp(x/2)   has the solution
    x = y - 2*w = 2*ln(2*w/g),   w = W0((g/2)*exp(y/2)),
and the solution x_full with the acceptor charge restored obeys, for x > 0,
    0 < x_full - x < (1 + x)/(exp(x) - 1).

Symbols (atomic units, e = hbar = m_e = 4*pi*eps0 = 1):
    tau  thermal energy k_B*T
    y    gate bias beyond flat band, divided by tau (positive in accumulation)
    x    surface band bending divided by tau (positive in accumulation)
    g    (t_ox/eps_ox)*sqrt(8*pi*eps_s*N/tau), dimensionless body factor
    w    half of the oxide potential drop divided by tau
Material parameters are rough values in the regime of silicon under its oxide.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, gamma, lambertw, wrightomega

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_NM = BOHR_M * 1e9
PER_CM3 = (BOHR_M * 100.0) ** 3          # one cm^-3 in bohr^-3

# ---- inputs (rough or chosen) ----
EPS_S, EPS_OX = 11.7, 3.9
DOPING_CM3, T_OX_NM, TEMP_K, BIAS_EV = 1e15, 10.0, 300.0, 0.5
NI_CM3, NV_CM3 = 1e10, 3e19              # intrinsic density, valence band density
HOLE_MASS, OXIDE_MASS = 0.3, 0.4         # in electron masses
BARRIER_EV, BREAKDOWN_MV_CM = 3.0, 10.0
MINORITY = (NI_CM3 / DOPING_CM3) ** 2

doping = DOPING_CM3 * PER_CM3
t_ox = T_OX_NM / BOHR_NM


def thermal_and_body(temp_k):
    tau_au = const.k * temp_k / const.e / HARTREE_EV
    body = t_ox / EPS_OX * np.sqrt(8 * np.pi * EPS_S * doping / tau_au)
    return tau_au, body


def lambert_solution(y, g):
    w = lambertw(0.5 * g * np.exp(0.5 * y)).real
    return 2 * np.log(2 * w / g), w


def truncated_root(y, g):
    upper = 2 * np.log((y + 50) / g) + 1
    return brentq(lambda x: x + g * np.exp(x / 2) - y, -50, upper, xtol=1e-13)


def poisson_surface(y, g):
    """Integrate Poisson's equation from the bulk until the gate condition holds.
    Length unit: Debye length. Electrons and acceptors are included."""
    def rhs(z, s):
        u = min(s[0], 60.0)
        return [s[1], np.exp(u) - 1 - MINORITY * (np.exp(-u) - 1)]

    def gate(z, s):
        return s[0] + g / np.sqrt(2) * s[1] - y
    gate.terminal = True
    start = 1e-5                         # linear tail: slope equals value
    sol = solve_ivp(rhs, (0, 80), [start, start], method="DOP853",
                    rtol=1e-11, atol=1e-13, events=gate)
    assert len(sol.t_events[0]) == 1
    return sol.y_events[0][0][0]


def error_bound(x):
    return (1 + x) / np.expm1(x)


tau, g = thermal_and_body(TEMP_K)
tau_ev = tau * HARTREE_EV
debye = np.sqrt(EPS_S * tau / (4 * np.pi * doping))

# ---- body factor from SI quantities ----
c_ox_si = EPS_OX * const.epsilon_0 / (T_OX_NM * 1e-9)
gamma_si = np.sqrt(2 * const.e * EPS_S * const.epsilon_0 * DOPING_CM3 * 1e6) / c_ox_si
assert abs(gamma_si / np.sqrt(const.k * TEMP_K / const.e) / g - 1) < 1e-6

# ---- Lambert form, bound and sharp error estimate over a wide range ----
bound_cases = sharp_cases = 0
for g_test in (0.05, 0.33, 3.0, 30.0):
    for y_test in (0.0, 5.0, 20.0, 80.0):
        x_lam, w_lam = lambert_solution(y_test, g_test)
        assert abs(x_lam - truncated_root(y_test, g_test)) < 1e-9
        if x_lam > 0:
            err = poisson_surface(y_test, g_test) - x_lam
            assert 0 < err < error_bound(x_lam)
            bound_cases += 1
            if x_lam > 5:
                estimate = error_bound(x_lam) * w_lam / (1 + w_lam)
                assert abs(err / estimate - 1) < 0.05   # next order is a few percent
                sharp_cases += 1
assert bound_cases >= 8 and sharp_cases >= 4

# ---- logarithmic form where the exponential overflows ----
y_big = 4000.0
w_big = wrightomega(y_big / 2 + np.log(g / 2)).real
assert abs(2 * np.log(2 * w_big / g) - truncated_root(y_big, g)) < 1e-9

# ---- convexity of S = sqrt(exp(x)-1-x) ----
xs = sp.symbols("x", positive=True)
S = sp.sqrt(sp.exp(xs) - 1 - xs)
convexity = 4 * S**3 * sp.diff(S, xs, 2) - 2 * sp.exp(xs) * (sp.sinh(xs) - xs)
for point in (sp.Rational(1, 5), 1, 3, 7):
    assert abs(sp.N(convexity.subs(xs, point), 30)) < 1e-12

# ---- worked example ----
y0 = BIAS_EV / tau_ev
x0, w0 = lambert_solution(y0, g)
x0_full = poisson_surface(y0, g)
step = 0.05
slope_num = (poisson_surface(y0 + step, g) - poisson_surface(y0 - step, g)) / (2 * step)
# the dropped acceptor term changes the slope by about x*exp(-x), below one percent
assert abs(slope_num * (1 + w0) - 1) < 0.02
oxide_drop_ev = 2 * w0 * tau_ev
oxide_field = oxide_drop_ev / T_OX_NM * 10            # MV/cm
sheet_charge = c_ox_si * oxide_drop_ev * 100          # uC/cm2 (1 C/m2 = 100 uC/cm2)


# ---- degeneracy: Fermi-Dirac gate equation ----
def fermi(j, eta):
    top = np.sqrt(max(eta, 0.0) + 50)
    val = quad(lambda s: 2 * s ** (2 * j + 1) * expit(eta - s * s), 0, top,
               epsabs=0, epsrel=1e-10, limit=200)[0]
    return val / gamma(j + 1)


def fermi_surface(y, g, nv_cm3):
    ratio = DOPING_CM3 / nv_cm3
    eta0 = brentq(lambda e: np.log(fermi(0.5, e) / ratio), -45, 10, xtol=1e-12)
    base = fermi(1.5, eta0)

    def gate(x):
        square = (fermi(1.5, eta0 + x) - base) / ratio - x
        return x + g * np.sqrt(max(square, 0.0)) - y
    return brentq(gate, 0.1, y, xtol=1e-9)


assert abs(fermi_surface(y0, g, NV_CM3 * 1e6) - x0_full) < 1e-5   # dilute limit


# ---- confinement: triangular well, quantum against classical partition sum ----
first = -ai_zeros(20)[0]
q = 3 * np.pi * (4 * np.arange(21, 3001) - 1) / 8
rest = q ** (2 / 3) * (1 + 5 / 48 / q**2 - 5 / 36 / q**4)
airy = np.concatenate([first, rest])


def well_sums(field):
    scale = (field**2 / (2 * HOLE_MASS)) ** (1 / 3)
    quantum = np.exp(-airy * scale / tau).sum()
    classical = np.sqrt(HOLE_MASS * tau / (2 * np.pi)) * tau / field
    return quantum, classical, airy[0] * scale * HARTREE_EV


def surface_field(w):
    return 2 * w * tau / t_ox * EPS_OX / EPS_S


field_s = surface_field(w0)
zq, zc, _ = well_sums(field_s / 20)
assert abs(zq - (zc - 0.25)) < 0.02       # weak field: a hard wall removes 1/4 state
zq_half, zc_half, level_half = well_sums(field_s / 2)
zq_whole, zc_whole, _ = well_sums(field_s)
shift_half = -tau_ev * np.log(zq_half / zc_half)
shift_whole = -tau_ev * np.log(zq_whole / zc_whole)
w_two = lambert_solution(2.0 / tau_ev, g)[1]
level_two = well_sums(surface_field(w_two) / 2)[2]

# ---- tunnelling (WKB through the tilted barrier) and temperature ----
action = quad(lambda z: np.sqrt(2 * OXIDE_MASS * (BARRIER_EV - oxide_drop_ev * z / t_ox)
                                / HARTREE_EV), 0, t_ox)[0]
log_transmission = -2 * action / np.log(10)
tau_hot, g_hot = thermal_and_body(400.0)
x_hot = lambert_solution(BIAS_EV / (tau_hot * HARTREE_EV), g_hot)[0]

# ---- output ----
print(f"relative permittivities, substrate and oxide: {EPS_S}, {EPS_OX}")
print(f"acceptor density: {DOPING_CM3:.1e} cm^-3")
print(f"oxide thickness: {T_OX_NM:.1f} nm; temperature: {TEMP_K:.0f} K")
print(f"gate bias beyond flat band (times e): {BIAS_EV:.3f} eV")
print(f"thermal energy tau: {tau_ev:.6f} eV")
print(f"Debye length: {debye * BOHR_NM:.2f} nm")
print(f"body factor g: {g:.5f}")
print(f"reduced bias y: {y0:.4f}")
print(f"Lambert argument: {0.5 * g * np.exp(y0 / 2):.4e}")
print(f"w: {w0:.5f}")
print(f"reduced band bending x: {x0:.5f}")
print(f"band bending, Lambert: {x0 * tau_ev:.6f} eV = {x0 * tau:.6e} hartree")
print(f"band bending, full Poisson: {x0_full * tau_ev:.6f} eV")
print(f"error of Lambert result: {(x0_full - x0) * tau_ev:.3e} eV")
print(f"error estimate w/(1+w)*bound: {error_bound(x0) * w0 / (1 + w0) * tau_ev:.3e} eV")
print(f"error bound: {error_bound(x0) * tau_ev:.3e} eV")
print(f"crude logarithm 2*tau*ln(y/g): {2 * tau_ev * np.log(y0 / g):.4f} eV")
print(f"slope dx/dy: formula {1 / (1 + w0):.5f}, Poisson {slope_num:.5f}")
print(f"C/C_ox: formula {w0 / (1 + w0):.5f}, Poisson {1 - slope_num:.5f}")
print(f"oxide drop: {oxide_drop_ev:.5f} eV")
print(f"oxide field: {oxide_field:.4f} MV/cm")
print(f"surface field in substrate: {oxide_field * EPS_OX / EPS_S:.4f} MV/cm")
print(f"sheet charge: {sheet_charge:.4f} uC/cm2")
print(f"surface hole density, classical profile: {DOPING_CM3 * np.exp(x0):.3e} cm^-3")
print(f"false bending at flat band: {lambert_solution(0.0, g)[0] * tau_ev:.5f} eV")
print(f"bias where Lambert bending is zero: {g * tau_ev:.5f} eV")
print("table, all in eV: bias | Lambert | Poisson | Fermi-Dirac | bound on error")
for bias in (0.1, 0.25, 0.5, 1.0, 2.0):
    yb = bias / tau_ev
    xb = lambert_solution(yb, g)[0]
    xp = poisson_surface(yb, g)
    assert 0 < xp - xb < error_bound(xb)
    xf = fermi_surface(yb, g, NV_CM3)
    print(f"  {bias:.2f} | {xb * tau_ev:.5f} | {xp * tau_ev:.5f} | "
          f"{xf * tau_ev:.5f} | {error_bound(xb) * tau_ev:.2e}")
print(f"rough intrinsic density: {NI_CM3:.0e} cm^-3; electron weight: {MINORITY:.1e}")
print(f"rough valence-band density: {NV_CM3:.0e} cm^-3")
print(f"surface density / valence-band density: {DOPING_CM3 * np.exp(x0) / NV_CM3:.4f}")
print(f"rough hole mass: {HOLE_MASS} electron masses")
print(f"lowest well level, mean field: {level_half:.4f} eV")
print(f"confinement shift, mean field: {shift_half:.4f} eV")
print(f"confinement shift, full surface field: {shift_whole:.4f} eV")
print(f"lowest well level at 2 eV bias, mean field: {level_two:.4f} eV")
print(f"rough barrier: {BARRIER_EV} eV; oxide mass: {OXIDE_MASS} electron masses")
print(f"log10 of WKB transmission: {log_transmission:.1f}")
print(f"rough breakdown field: {BREAKDOWN_MV_CM:.0f} MV/cm")
print(f"oxide field / breakdown field: {oxide_field / BREAKDOWN_MV_CM:.4f}")
print(f"band bending at 400 K, same bias: {x_hot * tau_hot * HARTREE_EV:.5f} eV")
print("finished without a failed check")
```

Printed output:

```
relative permittivities, substrate and oxide: 11.7, 3.9
acceptor density: 1.0e+15 cm^-3
oxide thickness: 10.0 nm; temperature: 300 K
gate bias beyond flat band (times e): 0.500 eV
thermal energy tau: 0.025852 eV
Debye length: 129.29 nm
body factor g: 0.32815
reduced bias y: 19.3409
Lambert argument: 2.5993e+03
w: 6.06112
reduced band bending x: 7.21863
band bending, Lambert: 0.186616 eV = 6.858012e-03 hartree
band bending, full Poisson: 0.186749 eV
error of Lambert result: 1.334e-04 eV
error estimate w/(1+w)*bound: 1.337e-04 eV
error bound: 1.558e-04 eV
crude logarithm 2*tau*ln(y/g): 0.2108 eV
slope dx/dy: formula 0.14162, Poisson 0.14103
C/C_ox: formula 0.85838, Poisson 0.85897
oxide drop: 0.31338 eV
oxide field: 0.3134 MV/cm
surface field in substrate: 0.1045 MV/cm
sheet charge: 0.1082 uC/cm2
surface hole density, classical profile: 1.365e+18 cm^-3
false bending at flat band: -0.00736 eV
bias where Lambert bending is zero: 0.00848 eV
table, all in eV: bias | Lambert | Poisson | Fermi-Dirac | bound on error
  0.10 | 0.06825 | 0.07089 | 0.07089 | 7.23e-03
  0.25 | 0.13485 | 0.13545 | 0.13547 | 8.77e-04
  0.50 | 0.18662 | 0.18675 | 0.18693 | 1.56e-04
  1.00 | 0.23290 | 0.23293 | 0.23407 | 3.17e-05
  2.00 | 0.27481 | 0.27481 | 0.28027 | 7.27e-06
rough intrinsic density: 1e+10 cm^-3; electron weight: 1.0e-10
rough valence-band density: 3e+19 cm^-3
surface density / valence-band density: 0.0455
rough hole mass: 0.3 electron masses
lowest well level, mean field: 0.0354 eV
confinement shift, mean field: 0.0101 eV
confinement shift, full surface field: 0.0200 eV
lowest well level at 2 eV bias, mean field: 0.1103 eV
rough barrier: 3.0 eV; oxide mass: 0.4 electron masses
log10 of WKB transmission: -47.5
rough breakdown field: 10 MV/cm
oxide field / breakdown field: 0.0313
band bending at 400 K, same bias: 0.22891 eV
finished without a failed check
```
